# Why Repeating Undoped AlGaN/GaN Periods Does Not Multiply the Electron Density

A transistor designer who needs a lower sheet resistance may stack five AlGaN/GaN channels and divide the one-channel resistance by five. For the undoped structure computed below, this predicts 74 ohm per square. The same calculation applied to the whole stack gives 365 ohm per square, almost the value for one channel. The error lies in the count of charge.

## The belief and its appeal

Where AlGaN lies on metal-face GaN, the change of polarization leaves a positive bound sheet charge \(\sigma\), and electrons gather beneath it. No dopant is needed. Each added period brings another such interface with the same \(\sigma\), so it seems that each should hold the same electron gas and that \(M\) channels should hold \(M\) times the density.

The interface does attract electrons, but a bound charge does not supply them. Each buried barrier also has an upper face, where GaN lies on AlGaN and the bound charge is \(-\sigma\). A complete buried barrier therefore adds no net charge.

## Counting the charge

Consider \(M\) barriers of thickness \(b\), separated by \(M-1\) GaN layers of thickness \(c\), on a thick GaN buffer. Depth is counted downward. In atomic units the electron has charge \(-1\), and all densities are per area. One dielectric constant \(\kappa\) serves both materials, one Fermi level holds throughout, and the field vanishes deep in the buffer.

The top barrier has its \(-\sigma\) at the surface. Let \(N_s\) be the positive surface charge in excess of what would neutralize a bare GaN face with flat bands. The polarization common to all layers then drops out, and \(N_s\) may be called the density of ionized surface donors. If \(N_D^{\rm tot}\) and \(P\) are the total densities of ionized donors and of holes inside the stack, zero field in the buffer requires

\[
N_s+N_D^{\rm tot}+P-N+M(\sigma-\sigma)=0,
\]

so that

\[
N=N_s+N_D^{\rm tot}+P .
\]

Without internal donors or holes, every electron, in whatever channel, is paid for by the surface.

## What the surface can supply

Let the surface level be pinned so that the conduction-band edge there lies \(\varphi\) above the Fermi level. Gauss's law gives a downward field \(4\pi Q/\kappa\) below a net charge \(Q\). An electron's energy rises along the field, so the band edge has slope \(Q/A\), with \(A=\kappa/4\pi\).

In the top barrier \(Q=N_s-\sigma\). At its lower face the edge drops by the band offset \(\Delta E\) into GaN, where it lies a depth \(\delta_1\) below the Fermi level:

\[
\varphi+\frac{b}{A}(N_s-\sigma)-\Delta E=-\delta_1 .
\]

Solving for the surface charge,

\[
N_s=\sigma-\frac{A(\varphi-\Delta E+\delta_1)}{b}.
\]

The number of channels does not appear. It can act only through \(\delta_1\).

There is also a bound for any \(M\). Suppose an undoped stack without holes had \(N=N_s\ge\sigma\), with \(\varphi-\Delta E\) positive and much larger than the thermal energy. The edge at the first channel would lie at least \(\varphi-\Delta E\) above the Fermi level, so that channel would be empty apart from a thermal tail. All the electrons would then lie deeper. The edge would rise through the next GaN layer, with slope \(N/A\), and would not fall through the next barrier, with slope \((N-\sigma)/A\). The second channel would be empty too, and so on down to the buffer. No place would remain for the electrons, so \(N<\sigma\).

## Where the electrons go

Let \(x\) be the electron density below a given GaN layer. Neutrality makes the net charge above that layer's lower part equal to \(+x\). The edge changes by \(xc/A\) across the GaN and by \((x-\sigma)b/A\) across the next barrier, while the band offsets at its two faces cancel. This treats each electron gas as a thin sheet at the top of its GaN layer. For channels \(j\) and \(j+1\),

\[
\frac{x_jc+(x_j-\sigma)b}{A}=\delta_j-\delta_{j+1}.
\]

If the depths are nearly equal, the right side is small and

\[
x\simeq\frac{\sigma b}{b+c}.
\]

For an interior channel, the density is \(n_j=x_{j-1}-x_j\). Subtracting the two neighbouring relations gives

\[
n_j=\frac{A}{b+c}\left(\delta_{j-1}+\delta_{j+1}-2\delta_j\right).
\]

Electrons placed in an interior channel thus raise its band edge relative to its neighbours, and only a small density can stay. The formula shows the trend but not the value: the finite thickness of a filled channel above lowers the result, from 0.25 to 0.19 in units of \(10^{12}\) cm\(^{-2}\) for the middle of the three channels computed below. The bottom channel holds about \(x\), the top one about \(N_s-x\), and those between are nearly empty.

So a buried channel can hold electrons without donors or holes of its own, but it takes them from the supply that would otherwise fill the top channel.

## The numbers

Take rough typical values for Al\(_{0.25}\)Ga\(_{0.75}\)N on GaN: \(b=c=20\) nm, \(\sigma=13\), \(\varphi=1.4\) eV, \(\Delta E=0.35\) eV and \(\kappa=9.5\). Here and below, sheet densities are in units of \(10^{12}\) cm\(^{-2}\). In these units \(A=\kappa\varepsilon_0/e=52.5\) nm/eV. Setting \(\delta_1=0\) gives an upper estimate for one channel:

\[
N_s=13-\frac{52.5\times1.05}{20}=10.2 .
\]

The depth \(\delta_1\) needs quantum mechanics. I solved the Schrödinger and Poisson equations self-consistently on a grid, at 300 K, in the Hartree approximation, with an electron mass of 0.2. This gives \(\delta_1=0.32\) eV and \(N=9.4\); local exchange, left out here and below, would move these to 0.29 eV and 9.5. The same method gives, from top to bottom:

- two channels: 3.0 and 6.5, total 9.5;
- three channels: 2.9, 0.2 and 6.4, total 9.5;
- five channels: 2.9, 0.1, 0.05, 0.1 and 6.4, total 9.5.

Multiplication would have promised \(5\times9.4=47\). The formula for the bottom channel gives \(13\times20/40=6.5\). The sheet resistance follows from \(1/(eN\mu)\), with a rough mobility \(\mu=1800\) cm\(^2\)/Vs held fixed.

The division between top and bottom requires \(N_s>x\), which fails for thin GaN layers. With \(c=5\) nm, \(x=13\times20/25=10.4\), more than the surface supplies to a filled top channel. If only the bottom channel is filled, adding the edge changes from the surface down to it gives

\[
\varphi-\Delta E+\frac{N[Mb+(M-1)c]-M\sigma b}{A}=-\delta_M,
\]

and hence

\[
N=\frac{M\sigma b-A(\varphi-\Delta E+\delta_M)}{Mb+(M-1)c}.
\]

For \(M=5\) and \(\delta_M\simeq0.3\) eV this is \((1300-71)/120=10.2\). The full calculation gives 10.25. The total has risen by about 9 per cent over one channel, not by a factor of five, and as \(M\) grows the formula tends to \(\sigma b/(b+c)\), which is below \(\sigma\).

## Donors make the added channels count

Now put \(N_D\) ionized donors in each buried barrier, centred a distance \(s\) below its upper face, and let \(x\) denote electrons minus donors below a GaN layer. The donors add to the charge above only the remaining \(b-s\) of the barrier. For equal band-edge depths,

\[
xc+(x-\sigma)b+N_D(b-s)=0,
\]

\[
x=\frac{\sigma b-N_D(b-s)}{b+c}.
\]

Every GaN layer has the same \(x\), so the net charge between one layer and the next is zero. An interior channel therefore holds \(n_j=N_D\), wherever in the barrier the donors sit, as long as they are ionized. The bottom channel holds \(x+N_D\). With the top barrier undoped, and \(\delta_1\) little changed, the total is

\[
N\simeq N_1+(M-1)N_D,
\]

where \(N_1\) is the one-channel density.

For \(N_D=8\), spread over the upper 10 nm of each buried barrier, \(s=5\) nm and \(x=(260-120)/40=3.5\). The predicted total for five channels is \(9.4+4\times8=41.4\). The Schrödinger–Poisson result is also 41.4, divided as 6.1, 8.0, 8.0, 8.0 and 11.3. The sheet formula gives 11.5 for the last. The surface still supplies only 9.4.

These formulas require the donors to be ionized and the channels to be filled. Here the band edge at the donors stays at least 0.32 eV above the Fermi level. Near the lower face of a barrier the edge comes close to the Fermi level, so donors placed there would be only partly ionized. Raising \(N_D\) reduces \(x\), and with it the rise \(xc/A\) that keeps the barrier edge high, so full ionization cannot be assumed at heavier doping.

## Holes can do the same, if they exist

Without donors, the band edge rises by \(xc/A\) across each GaN layer. If this rise reaches the gap \(G\), the valence edge at the bottom of the layer meets the Fermi level, and holes can gather above the negative interface. Neglecting the depths of the electron and hole wells, the condition is

\[
\frac{\sigma bc}{A(b+c)}>G .
\]

For 20 nm layers the rise is \(6.5\times20/52.5=2.5\) eV, below \(G=3.4\) eV, so there are no holes. With \(b\) held at 20 nm, the condition is first met at \(c=44\) nm; because the wells have finite depth, the hole density becomes appreciable only above about 50 nm.

Once holes form, let \(x\) denote electrons minus holes below the middle of a GaN layer, counting the holes at the bottom of that layer. The net charge above the middle is then again \(+x\). The holes hold the rise near \(G\), so \(x\simeq AG/c\). A hole density \(p\) at the top of each buried barrier changes the balance to \(xc+(x-\sigma+p)b=0\). Therefore

\[
p=\sigma-x-\frac{xc}{b}
=\sigma-AG\left(\frac1b+\frac1c\right).
\]

This is an upper estimate, because finite well depths require a rise larger than \(G\). For \(c=100\) nm it gives \(13-178.5\times0.06=2.3\). The numerical solution for three channels, with holes treated by classical band statistics and a mass of 1.5, has 1.8 holes at each buried barrier and channel densities of 7.6, 1.8 and 3.6. The electron total is 12.9. When holes are forbidden in the same structure, it returns to 9.4. The difference, 3.5, is the total hole density. These hole figures are good to about 0.1: on a converged grid the classical treatment gives a total of 13.0 and a difference of 3.6, and quantizing the holes gives 1.7 per barrier and a total of 12.9. Five undoped channels with these 100 nm layers would hold about 16.7 in equilibrium, or about 210 ohm per square.

That result assumes equilibrium, which a stack that starts without holes may not reach in the dark at room temperature. A valence electron at the bottom of a GaN layer can leave a hole behind by tunnelling, and its shortest path leads down through the AlGaN barrier into the next channel. Treating the gap there as a triangular barrier of height \(G\) and width \(b\), with the electron mass \(m\) throughout, gives a tunnelling factor \(e^{-S}\) with

\[
S=2\int_0^b\sqrt{2mG\left(1-\frac zb\right)}\,dz
=\frac43b\sqrt{2mG}\simeq110 .
\]

Letting the decay rate vanish at both band edges, as a two-band model does, lowers \(S\) to about 70. Even at \(10^{14}\) attempts per second, the wait would then exceed \(10^{14}\) s.

For thermal generation, take a rate per volume \(n_i/\tau\), with \(n_i\) the intrinsic density. Filling the hole sheet then takes about \(p\tau/(n_ic)\), or \(6\times10^{17}\) s at 300 K for an assumed \(\tau=1\) ns. These room-temperature estimates are crude and leave out leakage through defects, which could be much faster, but their margins are large. They do not hold for a hot stack: at 900 K the same formula, with the gap unchanged, gives about 0.01 s. Holes may therefore form during growth, and some may remain after cooling. Light with photon energy above the gap can supply holes much faster.

## Beside real devices

The layer thicknesses, polarization charge and one-channel density are in the usual range for power and radio-frequency structures. Multichannel devices can be built with silicon donors in the barriers. The doping used here, \(8\times10^{18}\) cm\(^{-3}\) over 10 nm, is heavy, and ionized donors may reduce the mobility. At the unchanged value of 1800 cm\(^2\)/Vs, the doped stack would have 84 ohm per square.

Real "undoped" layers contain impurities. Background donors at \(10^{16}\) cm\(^{-3}\) add 0.04 per 40 nm period; supplying 8 would take an average of \(2\times10^{18}\) cm\(^{-3}\). Donor-like defects at buried interfaces would enter the same balance as donors; their density is not estimated here. Buffer acceptors at \(10^{16}\) cm\(^{-3}\), with a band bending of half the gap, would take about 0.4 from the electrons; the loss grows as the square root of the acceptor density, so a heavily compensated buffer close to the bottom channel takes much more. A surface level shifted by 0.3 eV changes the supply by about 0.75 once \(\delta_1\) adjusts. Strain relaxation that removed a tenth of \(\sigma\) would lower it by about 1.2, and thick stacks are more exposed to relaxation. None of the shifts estimated here approaches the missing 38 between the multiplied density and the computed one. That gap belongs to layers too thin for holes; an undoped stack with GaN layers near 100 nm can exceed the one-channel density if holes or interface donors are present.
